# Thermionic saturation current of a metal–semiconductor contact: a program that tests the result

```python
# Result under test: the thermionic saturation current density of an ideal
# metal-semiconductor contact is J_s = A T^2 exp(-phi/kT), and it is about
# 0.90 mA/cm^2 for phi = 0.60 eV, A = 120 A/cm^2/K^2, T = 300 K.
# phi: barrier from the metal Fermi level to the band edge at the interface (eV)
# A: Richardson constant, T: temperature (K), k: Boltzmann constant (eV/K)
# The independent road is a momentum-space quadrature of the electron flux
# with the full Fermi function and the free-electron mass.
import numpy as np
from scipy import constants as const
from scipy.special import expit

e, m, h = const.e, const.m_e, const.h
k = const.k / e

nodes, weights = np.polynomial.legendre.leggauss(100)


def flux(temperature, band_edge, fermi_level=0.0, climb=0.0):
    """One-way current density (A/cm^2) of electrons above band_edge (eV).

    Only electrons whose normal kinetic energy exceeds climb (eV) count.
    Momenta are scaled by sqrt(2 m kT).
    """
    kt = k * temperature
    low = np.sqrt(climb / kt)
    high = np.sqrt(climb / kt + 49.0)
    normal = low + (high - low) * (nodes + 1) / 2
    w_normal = weights * (high - low) / 2
    transverse = 7.0 * (nodes + 1) / 2
    w_transverse = weights * 7.0 / 2
    energy = ((band_edge - fermi_level) / kt
              + normal[:, None]**2 + transverse[None, :]**2)
    occupation = expit(-energy)
    integral = (w_normal * normal) @ occupation @ (w_transverse * transverse)
    p_scale = np.sqrt(2 * m * const.k * temperature)
    return 2 * e / h**3 * 2 * np.pi * p_scale**4 / m * integral / 1e4


def emission(constant, temperature, barrier):
    return constant * temperature**2 * np.exp(-barrier / (k * temperature))


phi, A, T = 0.60, 120.0, 300.0
kT = k * T
x = phi / kT
boltzmann = np.exp(-x)
prefactor = A * T**2
J_s = prefactor * boltzmann

# Closed formula against the flux integral, at several barriers and temperatures
A_free = 4 * np.pi * e * m * const.k**2 / h**3 / 1e4
for barrier, temp in [(0.60, 300.0), (0.75, 350.0), (0.55, 250.0)]:
    assert abs(flux(temp, barrier) / emission(A_free, temp, barrier) - 1) < 1e-8
J_flux = flux(T, phi)
# The given constant is the free-electron one rounded to about 0.15 percent
assert abs(J_s / J_flux - 1) < 2e-3
assert abs(1e3 * J_s - 0.90) < 0.01

# Low barrier: the Boltzmann form fails by the amount the series predicts
phi_low = 0.05
ratio_low = flux(T, phi_low) / emission(A_free, T, phi_low)
n = np.arange(1, 41)
series = np.sum((-1.0)**(n - 1) * np.exp(-(n - 1) * phi_low / kT) / n**2)
assert abs(ratio_low - series) < 1e-8
assert 1 - ratio_low > 0.02

# Zero bias: bulk electrons that climb the band bending balance the metal's flux
bending = 0.40
J_bulk = flux(T, phi - bending, climb=bending)
assert abs(J_bulk / J_flux - 1) < 1e-8

# Bias V raises the semiconductor Fermi level by V (eV) relative to the metal;
# its bulk band edge rises too, so the climb shrinks by V
net = {}
for V in (-0.20, 0.10):
    net[V] = flux(T, phi - bending + V, fermi_level=V, climb=bending - V) - J_flux
    diode = emission(A_free, T, phi) * np.expm1(V / kT)
    assert abs(net[V] / diode - 1) < 1e-7

# Sensitivities from finite differences of the flux integral
d = 0.005
slope_phi = (np.log(flux(T, phi + d)) - np.log(flux(T, phi - d))) / (2 * d)
assert abs(slope_phi * kT + 1) < 1e-6
dT = 0.5
slope_T = (np.log(flux(T + dT, phi)) - np.log(flux(T - dT, phi))) / (2 * dT)
assert abs(slope_T / ((2 + x) / T) - 1) < 1e-5

side_um = 100.0
area = (side_um * 1e-4)**2

print(f"Barrier phi: {phi:.2f} eV")
print(f"Richardson constant A, given: {A:.0f} A/cm^2/K^2")
print(f"Richardson constant, free-electron mass: {A_free:.2f} A/cm^2/K^2")
print(f"Temperature T: {T:.0f} K")
print(f"Boltzmann constant k: {k:.6e} eV/K")
print(f"Thermal energy kT: {kT:.6f} eV")
print(f"Exponent phi/kT: {x:.3f} (no unit)")
print(f"Boltzmann factor exp(-phi/kT): {boltzmann:.3e} (no unit)")
print(f"Prefactor A T^2: {prefactor:.3e} A/cm^2")
print(f"Saturation current density J_s: {J_s:.3e} A/cm^2")
print(f"Saturation current density J_s: {1e3 * J_s:.3f} mA/cm^2")
print(f"Flux integral, free-electron mass: {1e3 * J_flux:.3f} mA/cm^2")
print(f"Flux from semiconductor bulk, zero bias: {1e3 * J_bulk:.3f} mA/cm^2")
print(f"Band bending used for that flux: {bending:.2f} eV")
print(f"Leading Fermi correction exp(-phi/kT)/4: {boltzmann / 4:.1e} (no unit)")
print(f"Low test barrier: {phi_low:.2f} eV")
print(f"Boltzmann form too large there by: {100 * (1 / ratio_low - 1):.2f} percent")
for V, current in net.items():
    print(f"Net flux integral at bias {V:+.2f} V: {1e3 * current:.3f} mA/cm^2")
print(f"Contact side: {side_um:.0f} um")
print(f"Contact area: {area:.1e} cm^2")
print(f"Saturation current of this contact: {1e9 * J_s * area:.1f} nA")
for barrier in (0.59, 0.61):
    print(f"J_s for barrier {barrier:.2f} eV: "
          f"{1e3 * emission(A, T, barrier):.3f} mA/cm^2")
print(f"J_s at 301 K: {1e3 * emission(A, 301.0, phi):.3f} mA/cm^2")
print(f"Slope d ln J_s/dphi from flux: {slope_phi:.2f} per eV")
print(f"Slope d ln J_s/dT from flux: {slope_T:.4f} per K")
print(f"Barrier change for a factor of ten: {1e3 * kT * np.log(10):.1f} meV")
for rounded in (0.0259, 0.026):
    print(f"J_s with kT rounded to {rounded} eV: "
          f"{1e3 * prefactor * np.exp(-phi / rounded):.3f} mA/cm^2")
print("success")
```

Printed output:

```
Barrier phi: 0.60 eV
Richardson constant A, given: 120 A/cm^2/K^2
Richardson constant, free-electron mass: 120.17 A/cm^2/K^2
Temperature T: 300 K
Boltzmann constant k: 8.617333e-05 eV/K
Thermal energy kT: 0.025852 eV
Exponent phi/kT: 23.209 (no unit)
Boltzmann factor exp(-phi/kT): 8.326e-11 (no unit)
Prefactor A T^2: 1.080e+07 A/cm^2
Saturation current density J_s: 8.992e-04 A/cm^2
Saturation current density J_s: 0.899 mA/cm^2
Flux integral, free-electron mass: 0.901 mA/cm^2
Flux from semiconductor bulk, zero bias: 0.901 mA/cm^2
Band bending used for that flux: 0.40 eV
Leading Fermi correction exp(-phi/kT)/4: 2.1e-11 (no unit)
Low test barrier: 0.05 eV
Boltzmann form too large there by: 3.52 percent
Net flux integral at bias -0.20 V: -0.900 mA/cm^2
Net flux integral at bias +0.10 V: 42.194 mA/cm^2
Contact side: 100 um
Contact area: 1.0e-04 cm^2
Saturation current of this contact: 89.9 nA
J_s for barrier 0.59 eV: 1.324 mA/cm^2
J_s for barrier 0.61 eV: 0.611 mA/cm^2
J_s at 301 K: 0.978 mA/cm^2
Slope d ln J_s/dphi from flux: -38.68 per eV
Slope d ln J_s/dT from flux: 0.0840 per K
Barrier change for a factor of ten: 59.5 meV
J_s with kT rounded to 0.0259 eV: 0.939 mA/cm^2
J_s with kT rounded to 0.026 eV: 1.026 mA/cm^2
success
```
